# What smooth charge should replace a discrete arsenic donor in a MOSFET extension?

**Question.** I want the random positions of the donors in an arsenic source-drain extension, doped to 10²⁰ cm$^{-3}$, to appear in my Poisson equation. If each donor is a point charge, its potential diverges at the donor. If I spread the charge over one mesh cell, the depth of the well depends on the cell. I have read that one should keep only the "long-range part" of each impurity, meaning its Fourier components below some $k_c$. What are the charge density and the potential of that part, is the potential finite at the donor, and what sets $k_c$? Doesn't screening by the electrons remove the divergence anyway?

---

**Answer.** The long-range part of a donor of charge $+q$ at the origin is

$$
\rho_L(r)=\frac{qk_c^3}{2\pi^2}\,\frac{\sin k_cr-k_cr\cos k_cr}{(k_cr)^3},\qquad
\phi_L(r)=\frac{q}{4\pi\varepsilon r}\,\frac{2}{\pi}\,\mathrm{Si}(k_cr),
$$

with $\mathrm{Si}(x)=\int_0^x(\sin t/t)\,dt$. The potential is finite at the donor, $\phi_L(0)=qk_c/(2\pi^2\varepsilon)$. The cutoff is a modelling choice, and two criteria for it are derived below. In linear response, screening does not remove the divergence of a point donor.

## Premises and conventions

1. The medium is infinite and uniform, with permittivity $\varepsilon$. Each donor is ionised and carries $+q$, where $q>0$ is the elementary charge.
2. The transform is $\hat f(\mathbf k)=\int f(\mathbf r)\,e^{-i\mathbf k\cdot\mathbf r}\,d^3r$, with inverse $f(\mathbf r)=(2\pi)^{-3}\int\hat f(\mathbf k)\,e^{i\mathbf k\cdot\mathbf r}\,d^3k$.
3. The cutoff is sharp: components with $|\mathbf k|<k_c$ belong to the long-range part, all others to the short-range part.
4. The Poisson equation receives the long-range part. The short-range part is left to whatever model describes scattering by individual donors, so that no component is counted twice.
5. Potentials vanish at infinity. An electron has potential energy $-q\phi$.

Your mesh problem follows from a simple case. Spread $q$ uniformly over a ball of radius $a$. The potential at its centre is

$$
\frac1\varepsilon\int_0^a\frac{3q}{4\pi a^3}\,r\,dr=\frac{3q}{8\pi\varepsilon a},
$$

which grows without limit as $a\to0$. A length must therefore be chosen on grounds other than the mesh, and $1/k_c$ plays that role here.

## Step 1: the charge density

The point charge $q\,\delta(\mathbf r)$ has the transform $\hat\rho(\mathbf k)=q$ for every $\mathbf k$. Keeping $|\mathbf k|<k_c$ gives

$$
\rho_L(\mathbf r)=\frac{q}{(2\pi)^3}\int_{|\mathbf k|<k_c}e^{i\mathbf k\cdot\mathbf r}\,d^3k .
$$

Take the polar axis of $\mathbf k$ along $\mathbf r$ and write $u=\cos\theta$. The azimuth gives $2\pi$, and the polar integral is

$$
\int_{-1}^{1}e^{ikru}\,du=\frac{2\sin kr}{kr}.
$$

Hence

$$
\rho_L(r)=\frac{q}{2\pi^2r}\int_0^{k_c}k\sin kr\,dk .
$$

Integration by parts yields

$$
\int_0^{k_c}k\sin kr\,dk=\frac{\sin k_cr-k_cr\cos k_cr}{r^2},
$$

and substitution gives the stated $\rho_L$.

**Centre.** For small $x$, $\sin x-x\cos x=x^3/3+O(x^5)$, so

$$
\rho_L(0)=\frac{qk_c^3}{6\pi^2}.
$$

Since $|e^{i\mathbf k\cdot\mathbf r}|=1$, the defining integral also shows $|\rho_L(r)|\le\rho_L(0)$.

**Sign.** The derivative of $\sin x-x\cos x$ is $x\sin x$. The function therefore rises from zero on $(0,\pi)$ and falls on $(\pi,2\pi)$, from $\pi$ to $-2\pi$. Its first positive zero, where $\tan x=x$, is $x_1=$ 4.493. Just beyond $r_1=x_1/k_c$ the density is negative, although the donor is positive. This is a consequence of the sharp cutoff.

## Step 2: the potential

In Fourier space, $\nabla^2\phi=-\rho/\varepsilon$ becomes $k^2\hat\phi=\hat\rho/\varepsilon$. The retained components are $\hat\phi_L=q/(\varepsilon k^2)$ for $k<k_c$. The volume element supplies a factor $k^2$, so the origin of $\mathbf k$-space causes no divergence. The same angular integral gives

$$
\phi_L(r)=\frac{q}{2\pi^2\varepsilon}\int_0^{k_c}\frac{\sin kr}{kr}\,dk
=\frac{q}{2\pi^2\varepsilon r}\,\mathrm{Si}(k_cr),
$$

where the last step substitutes $t=kr$. This is the stated $\phi_L$.

Direct differentiation checks it. For a spherically symmetric function, $\nabla^2\phi=(r\phi)''/r$, and

$$
\frac1r\frac{d^2}{dr^2}\frac{q\,\mathrm{Si}(k_cr)}{2\pi^2\varepsilon}
=\frac{q}{2\pi^2\varepsilon r}\,\frac{d}{dr}\frac{\sin k_cr}{r}
=-\frac{q}{2\pi^2\varepsilon}\,\frac{\sin k_cr-k_cr\cos k_cr}{r^3}
=-\frac{\rho_L}{\varepsilon}.
$$

The solution is unique under premise 5: the difference of two solutions is harmonic everywhere and vanishes at infinity, so it is zero.

**At the donor.** Because $\sin(kr)/(kr)\to1$ as $r\to0$,

$$
\boxed{\;\phi_L(0)=\frac{qk_c}{2\pi^2\varepsilon}\;}
$$

Since $|\sin y/y|\le1$, no other point has a larger $|\phi_L|$. The electron well of the isolated long-range part is deepest at the donor, with depth $q\phi_L(0)$.

## Step 3: far from the donor

Use $\mathrm{Si}(\infty)=\pi/2$ and integrate the remaining tail by parts:

$$
\mathrm{Si}(x)=\frac\pi2-\int_x^\infty\frac{\sin t}{t}\,dt
=\frac\pi2-\frac{\cos x}{x}+O(x^{-2}).
$$

Thus $\phi_L$ approaches $q/(4\pi\varepsilon r)$. The short-range remainder is

$$
\phi_S=\frac{q}{4\pi\varepsilon r}\left[1-\frac2\pi\mathrm{Si}(k_cr)\right]
\simeq\frac{q\cos k_cr}{2\pi^2\varepsilon k_cr^2}\qquad(k_cr\gg1).
$$

Its envelope falls as $1/r^2$, one power faster than the Coulomb potential. "Short-range" does not mean exponentially decaying here.

The field needs more care. The charge inside a sphere of radius $r$ is

$$
Q(r)=4\pi\int_0^r\rho_L(r')\,r'^2\,dr'
=\frac{2q}{\pi}\left[\mathrm{Si}(k_cr)-\sin k_cr\right].
$$

As $r$ grows, this oscillates about $q$ with amplitude $2q/\pi$ and has no limit. By Gauss's law the ratio of the field to that of a point charge is $Q(r)/q$, so it oscillates too. The statement that the long-range part carries charge $q$ therefore means $\hat\rho_L(0)=q$. It does not mean that $Q(r)$ converges to $q$.

## Step 4: many donors

Let a periodic box of volume $V$ contain $NV$ donors at positions $\mathbf R_j$. The long-range density is

$$
\rho_L(\mathbf r)=\frac qV\sum_j\sum_{|\mathbf k|<k_c}e^{i\mathbf k\cdot(\mathbf r-\mathbf R_j)} .
$$

The average over the box keeps the $\mathbf k=0$ term and equals $qN$, whatever the positions and the cutoff. The mean doping is preserved.

Now let the positions be independent and uniformly distributed. For one donor, the terms with $\mathbf k\ne0$ average to zero. In their mean square, the pairs $\mathbf k'=-\mathbf k$ survive, which gives $q^2M/V^2$ for $M$ nonzero wavevectors. The variances of independent donors add. The allowed wavevectors have density $V/(2\pi)^3$, so for a large box $M\to Vk_c^3/(6\pi^2)$ and

$$
\mathrm{Var}\,\rho_L=NV\,\frac{q^2M}{V^2}\;\to\;\frac{q^2Nk_c^3}{6\pi^2}.
$$

The cutoff thus sets the strength of the charge fluctuation that enters the Poisson equation.

## Step 5: choosing the cutoff

The splitting $\phi_L+\phi_S$ holds for every $k_c$, so it cannot fix $k_c$. A further criterion is needed.

**Criterion A, donor density.** Retain as many wavevectors as there are donors. Then $Vk_c^3/(6\pi^2)=NV$, or

$$
k_c=k_d=(6\pi^2N)^{1/3}.
$$

Step 1 then gives $\rho_L(0)=qN$: a single donor's long-range density peaks at the mean donor charge density. Step 4 gives a standard deviation of the charge density that also equals $qN$.

**Criterion B, screening.** Retain the components that the mobile electrons compensate by more than half. To find them, take electrons in a parabolic band with density-of-states mass $m$, in equilibrium at temperature $T$, whose density follows the local potential:

$$
n=N_c\,F_{1/2}\!\left(\eta+\frac{q\phi}{k_BT}\right),\qquad
N_c=2\left(\frac{mk_BT}{2\pi\hbar^2}\right)^{3/2},
$$

$$
F_j(\eta)=\frac1{\Gamma(j+1)}\int_0^\infty\frac{t^j\,dt}{1+e^{t-\eta}} .
$$

The mean electron density balances the mean doping, $N_cF_{1/2}(\eta)=N$, which fixes $\eta$. For the components with $\mathbf k\ne0$, expand to first order in $\phi$. Since $F_{1/2}'=F_{-1/2}$,

$$
\delta n=\frac{q\phi}{k_BT}\,N_cF_{-1/2}(\eta).
$$

The Poisson equation with donor and electron charge reads $\varepsilon k^2\hat\phi=\hat\rho-q\,\widehat{\delta n}$. Solving it gives

$$
\hat\phi=\frac{\hat\rho}{\varepsilon(k^2+k_s^2)},\qquad
k_s^2=\frac{q^2N_cF_{-1/2}(\eta)}{\varepsilon k_BT}.
$$

The length $1/k_s$ is the screening length. The fraction of a component's charge left uncompensated is

$$
\frac{\hat\rho-q\,\widehat{\delta n}}{\hat\rho}=\frac{k^2}{k^2+k_s^2},
$$

which is below one half precisely when $k<k_s$. Criterion B is therefore $k_c=k_s$.

## Step 6: does screening cure the point charge?

Within the same linear response, the screened potential at the donor is

$$
\phi_{\rm scr}(0)=\frac{q}{2\pi^2\varepsilon}\int_0^{k_c}\frac{k^2\,dk}{k^2+k_s^2}
=\frac{q}{2\pi^2\varepsilon}\left[k_c-k_s\arctan\frac{k_c}{k_s}\right].
$$

The single point $\mathbf k=0$, which neutrality handles separately, has no weight in this integral. As $k_c\to\infty$, the arctangent tends to $\pi/2$ while the first term grows linearly. The divergence survives, because screening becomes weak for large $k$. With a finite cutoff the result is finite and lies below the bare value $\phi_L(0)$.

The bare $\phi_L$ belongs to the donor alone. If your solver also computes the electron density, insert $\rho_L$ as the donor charge and let the solver produce the screening. Inserting an already screened potential would count the electrons twice.

## Illustration: the arsenic extension

Treat the extension as a uniform model medium with $N=$ 10²⁰ cm$^{-3}$ at 300 K, with every arsenic atom an ionised donor. The relative permittivity is assumed to be 12, and the density-of-states mass is assumed to be 1.1 electron masses. The results belong to this model.

**Cutoff.** Criterion A gives $k_d=$ 1.81 nm$^{-1}$. For criterion B, neutrality gives $\eta=$ 2.41, and then $k_s=$ 1.66 nm$^{-1}$, a screening length of 0.603 nm. In this model the two cutoffs differ by less than one fifth of $k_d$.

**Bare well.** With $k_c=k_d$,

$$
\phi_L(0)=\frac{qk_d}{2\pi^2\varepsilon},
$$

which is 138 mV. With $k_c=k_s$ it would be 127 mV. For $k_c=k_d$ the density first changes sign at $r_1=$ 2.48 nm, which exceeds the length $N^{-1/3}=$ 2.15 nm.

The potential of the long-range part, again with $k_c=k_d$, compares with that of the point charge as follows:

| $r$ (nm) | $\phi_L$ (mV) | $q/(4\pi\varepsilon r)$ (mV) |
|---:|---:|---:|
| 0 | 138 | divergent |
| 1 | 115 | 120 |
| 2 | 69.5 | 60.0 |
| 4 | 28.2 | 30.0 |

At 2 nm the long-range potential exceeds the point-charge value, because $\mathrm{Si}(k_dr)$ is there larger than $\pi/2$.

**Screened well.** For $k_c=k_d$, Step 6 gives $\phi_{\rm scr}(0)=$ 33.2 mV. The corresponding first-order rise in electron density at the donor is

$$
\frac{\delta n(0)}{N}=\frac{\varepsilon k_s^2\,\phi_{\rm scr}(0)}{qN},
$$

or 0.61. This is not small compared with one, so the screened depth is a first-order estimate; a nonlinear solver should be given $\rho_L$ itself. The bare depth of 138 mV does not depend on the linear expansion.